Self-repulsion of an electron cloud in a CdTe pixel sensor

PROBLEM

A photon of energy 100 keV is absorbed in a planar CdTe sensor and releases N = 23000 electrons. The sensor has a cathode on one face and pixel anodes on the other. At t = 0 the holes have left the electron cloud, which is then a uniformly charged sphere of radius R₀. It drifts towards the anodes and expands under its own field.

Data

• Sensor thickness: d = 1 mm
• Bias between the faces: U = 500 V
• Initial distance of the cloud centre from the cathode: z₀ = 0.1 mm
• Drift path of the centre: s = 0.8 mm
• Lateral distance from the centre to the nearest pixel boundary: b = 10 µm
• Static dielectric constant of CdTe at 300 K: εᵣ = 10.2 (compiled value, Rakita 2019)
• Electron mobility: μ = 1000 cm²/(V s), assumed
• Initial cloud radius: R₀ = 10 µm, assumed

Premises

The applied field is uniform, E₀ = U/d. The mobility does not depend on the field. Diffusion, trapping, the field of the holes and the charges that the cloud induces on the electrodes are left out. The permittivity is ε = εᵣε₀. The symbol q denotes the positive elementary charge, so an electron carries −q, and μ is positive.

Find

(a) the radius of the cloud at the end of the drift path;
(b) the time after which the late-time law R ∝ t^(1/3) gives the radius with the true value exceeding it by less than a fraction δ = 0.05;
(c) the fraction of the electrons that lies beyond the pixel boundary at the end of the path. The boundary is a plane parallel to the drift direction.

SOLUTION

Results

The radius obeys

R³ = R₀³ + 3μqNt/(4πε).

(a) After a drift time of 16 ns the radius is 25.5 µm.
(b) The late-time law meets the stated tolerance after 6.51 ns, which is before the end of the drift.
(c) The fraction beyond the boundary is 0.221, or 5080 electrons.

These are results of the model, since they rest on the assumed R₀ and, for the times, on the assumed μ.

Proof of the expansion law

Step 1: the field. Let the cloud be a uniform sphere of radius R at time t. A concentric sphere of radius r ≤ R encloses the charge −qN(r/R)³. Gauss's law gives the radial self-field

E(r) = −qNr/(4πεR³).

Step 2: the velocity. An electron drifts with velocity −μE. Relative to the centre, its radial velocity is therefore

v(r) = μqNr/(4πεR³),

which points outwards. The applied field adds the same velocity μE₀ towards the anodes to every electron. It moves the centre and leaves the relative positions unchanged.

Step 3: the shape. Since v is proportional to r, all distances from the centre grow by the same factor in a given time. A uniform sphere thus remains a uniform sphere, and Step 1 applies at every later time.

Step 4: the radius. The outermost electrons sit at r = R, so

dR/dt = μqN/(4πεR²).

Multiplication by 3R² gives

d(R³)/dt = 3μqN/(4πε) ≡ G.

The right-hand side is constant. Integration from R₀ at t = 0 gives R³ = R₀³ + Gt, the stated law.

The unit of G is (m²/(V s)) · C/(F/m) = m³/s, because 1 F = 1 C/V. It is a growth rate of R³.

(a) Radius at the end of the path

The applied field is

E₀ = U/d = 500 V / 1 mm = 5000 V/cm.

The centre moves at

μE₀ = 1000 cm²/(V s) × 5000 V/cm = 5.00 × 10⁶ cm/s,

and covers the path in

t_d = s/(μE₀) = 0.8 mm / (5.00 × 10⁶ cm/s) = 16 ns.

The permittivity is ε = 10.2 × 8.854 × 10⁻¹² F/m = 9.03 × 10⁻¹¹ F/m, and the cloud charge has magnitude qN = 3.69 × 10⁻¹⁵ C. Hence

G = 3μqN/(4πε) = 974 µm³/ns.

The two terms of the law are

R₀³ = 1000 µm³,
Gt_d = 1.56 × 10⁴ µm³.

Their sum is 1.66 × 10⁴ µm³, and its cube root is

R(t_d) = 25.5 µm.

The assumed mobility drops out of this radius. Substitution of t_d = sd/(μU) gives

R(t_d)³ = R₀³ + 3qNsd/(4πεU).

A higher mobility speeds up the expansion and shortens the drift in the same proportion. Within these premises, a higher bias reduces the final radius.

The centre ends d − z₀ − s = 0.100 mm from the anode plane. The final radius is smaller than this distance and smaller than z₀. As R grows with time, the whole sphere stays between the electrodes throughout the drift.

(b) Onset of the late-time law

Define τ = R₀³/G. The expansion law becomes

R = (Gt)^(1/3) · (1 + τ/t)^(1/3).

For t much longer than τ the second factor tends to 1, which leaves

R_late = (Gt)^(1/3) = [3μqNt/(4πε)]^(1/3).

This is the t^(1/3) growth, and it no longer contains R₀. With the data,

τ = 1000 µm³ / (974 µm³/ns) = 1.03 ns.

In terms of the initial electron density n₀ = 3N/(4πR₀³) = 5.49 × 10¹² cm⁻³, the same time is τ = ε/(qμn₀).

The true radius exceeds R_late by the fraction (1 + τ/t)^(1/3) − 1, which falls as t grows. Setting it equal to δ gives

t* = τ/[(1 + δ)³ − 1] = 1.03 ns / 0.158 = 6.51 ns.

For t > t* the excess is below δ. At t_d it has fallen to 0.021.

(c) Electrons beyond the pixel boundary

Write R for R(t_d), and let z be the lateral coordinate measured from the cloud centre towards the boundary. The slice of the sphere at z has area π(R² − z²). The volume beyond z = b is

∫ from b to R of π(R² − z²) dz = π(2R³ − 3R²b + b³)/3.

Division by the sphere's volume 4πR³/3 gives, for a uniform cloud,

f = (2 − 3u + u³)/4, with u = b/R.

Here u = 10 µm / 25.5 µm = 0.392, so

f = 0.221.

The number of electrons beyond the boundary is fN = 0.221 × 23000 = 5080. At t = 0 the sphere had the radius R₀ = 10 µm, equal to b, and touched the boundary without crossing it. In this model the whole fraction f is thus due to self-repulsion.